# Orbital-rotation Hessian of the Perdew-Zunger energy and real-to-complex instability: a numerical check

```python
# Orbital-rotation Hessian of the Perdew-Zunger energy (Rydberg units, e^2 = 2)
#   E = E_DFA[n_up,n_dn] - sum_i (U[n_i] + Exc[n_i,0]),  psi = phi exp(kappa), kappa = X + iY.
# F: Kohn-Sham matrix; V^i: Hartree+xc matrix of (n_i,0); H^i = F - V^i; lam_ij = H^j_ij;
# K: total kernel; K^i_pq = (ip|K[n_i,0]|iq). At a real stationary point X and Y decouple and
#   ov-ov: 2 d_ij (H^i-2K^i)_ab - 2 d_ab lam_ij + 4(ai|K|bj)
#   ov-oo: 2 sum w d_ic [(V^r-V^i)_ar - 2K^i_ar]
#   oo-oo: 2 sum w w' [-d_cc'(V^c+2K^c)_rr' + d_rr' V^c_cc']
# pair (k>l) has entries (row r, col c, weight w) = (k,l,1),(l,k,s); s=-1 real, s=+1 imaginary
# with all K dropped. A negative eigenvalue of the imaginary block = real-to-complex instability.
# Formulas are tested against finite differences (FD) of the energy itself.
import numpy as np, mpmath as mp
from math import factorial, pi
from scipy.linalg import expm, eigh, null_space
from scipy.integrate import dblquad, quad
from scipy.special import gamma, lpmv
from scipy.optimize import minimize, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, dft
from pyscf.scf import hf
from pyscf.dft import libxc
hf.MUTE_CHKFILE = True
RY = 2.0
EV = physical_constants['Rydberg constant times hc in eV'][0]
rng = np.random.default_rng(7)
fmt = lambda v: ' '.join('%.4f' % x for x in v)

# ---- model: Slater 2px,2py pair, psi_x = cos t px + i sin t py, Hartree + LSDA exchange
zeta = 1.0
P2 = lambda r: 4/3*zeta**5*r**4*np.exp(-2*zeta*r)
Fk = [2*dblquad(lambda b, a: P2(a)*P2(b)*b**k/a**(k+1), 0, 40, 0, lambda a: a)[0] for k in range(3)]
mu, wm = np.polynomial.legendre.leggauss(12)
ph = 2*pi*np.arange(16)/16
def U_model(t):
    g = 3/(4*pi)*np.outer(1-mu**2, (np.cos(t)*np.cos(ph))**2+(np.sin(t)*np.sin(ph))**2)
    u = 0.0
    for l in range(3):
        for m in range(l+1):
            Y = np.sqrt((2*l+1)/(4*pi)*factorial(l-m)/factorial(l+m))*np.outer(lpmv(m, l, mu), np.exp(1j*m*ph))
            u += (2 if m else 1)*4*pi/(2*l+1)*Fk[l]*abs(wm@(g*Y).sum(1)*2*pi/16)**2
    return 0.5*RY*u
mp.mp.dps = 25
def azimuth(t):
    t = mp.mpf(t)
    f = lambda v: ((mp.cos(t)*mp.sin(v/2))**2+(mp.sin(t)*mp.cos(v/2))**2)**(mp.mpf(4)/3)
    return 2*mp.quad(f, [0, 1e-3, 1e-2, 1e-1, 1, mp.pi])
pref = -RY*0.75*(6/pi)**(1/3)*(zeta**5/pi)**(4/3)*quad(lambda r: r**(14/3)*np.exp(-8*zeta*r/3), 0, 60)[0] \
    * quad(lambda x: (1-x*x)**(4/3), -1, 1)[0]
t = 1e-3; az0 = azimuth(0)
cH_fd = -4*(U_model(t)-U_model(0))/t**2
cX_fd = -4*pref*float(azimuth(t)-az0)/t**2
cH = 2*RY*12/25*45/256*zeta
cX = -2*RY*(6/pi)**(1/3)*2*pi**(-4/3)*gamma(17/3)*(3/8)**(17/3)*4*pi*6/55*zeta
assert abs(cH-cH_fd) < 1e-5 and abs(cX-cX_fd) < 2e-4 and cH+cX < 0
dE_model = -2*(U_model(pi/4)-U_model(0)+pref*float(azimuth(pi/4)-az0))
az_test = azimuth(0.3)
mp.mp.dps = 60
th = mp.mpf(1)/3
avg = lambda t: mp.hyp2f1(-2*th, -th/2, 1, mp.cos(2*t)**2)
assert abs(2*mp.pi*2**(-4*th)*avg(mp.mpf(0.3))-az_test) < 1e-12
q2 = 8*th*mp.quad(lambda v: (2*mp.sin(v/2)**2)**th*mp.cos(v), [0, 1, mp.pi])/mp.pi
rem = lambda t: avg(t)-avg(mp.mpf(0))-q2*t*t
expo = float(mp.log(rem(mp.mpf('2e-9'))/rem(mp.mpf('1e-9')))/mp.log(2))
assert abs(expo-11/3) < 0.02
print('model 2p pair: zeta = %.1f 1/bohr, F2 = %.5f Ry' % (zeta, RY*Fk[2]))
print('model Hartree curvature formula/FD: %.5f %.5f Ry' % (cH, cH_fd))
print('model exchange curvature formula/FD: %.5f %.5f Ry' % (cX, cX_fd))
print('model total curvature: %.5f Ry; E(pi/4)-E(0) = %.5f Ry' % (cH+cX, dE_model))
print('model remainder exponent: %.4f' % expo)

# ---- N atom, quartet, unrestricted PZ-LSDA
XC = 'LDA_X,LDA_C_PW'
mol = gto.M(atom='N 0 0 0', spin=3, basis='cc-pvdz', verbose=0)
grids = dft.gen_grid.Grids(mol); grids.atom_grid = (32, 590); grids.prune = None; grids.build()
mf = dft.UKS(mol); mf.chkfile = None; mf.xc = XC; mf.grids = grids
mf.small_rho_cutoff = 0; mf.conv_tol = 1e-10; mf.kernel()
keep = grids.weights != 0
w = grids.weights[keep]
ao4 = dft.numint.eval_ao(mol, grids.coords[keep], deriv=1); ao = np.ascontiguousarray(ao4[0])
n = mol.nao; nocc = (5, 2); no_all = 7
h = RY*(mol.intor('int1e_kin')+mol.intor('int1e_nuc'))
eri = RY*mol.intor('int2e').reshape(n*n, n*n)
par = [(s, k, l) for s in (0, 1) for k in range(1, n) for l in range(min(k, nocc[s]))]
N = len(par)
ioo = [I for I, (s, p, i) in enumerate(par) if p < nocc[s]]
iov = [[I for I, (s, p, i) in enumerate(par) if s == t and p >= nocc[s]] for t in (0, 1)]

def evaluate(C, deriv):
    c = np.hstack([C[0][:, :5], C[1][:, :2]])
    re, im = ao@np.ascontiguousarray(c.real), ao@np.ascontiguousarray(c.imag)
    dens = re**2+im**2
    D = np.einsum('mi,ni->imn', c, c.conj()).real.reshape(no_all, -1)
    J = D@eri
    na, nb = dens[:, :5].sum(1), dens[:, 5:].sum(1)
    et, vt, ft = libxc.eval_xc(XC, (na, nb), spin=1, deriv=deriv)[:3]
    flat = dens.T.ravel()
    eo, vo, fo = libxc.eval_xc(XC, (flat, np.zeros_like(flat)), spin=1, deriv=deriv)[:3]
    r = {'dfa': h.ravel()@D.sum(0)+0.5*D.sum(0)@J.sum(0)+RY*w@(et*(na+nb)),
         'U': 0.5*np.sum(D*J), 'X': RY*((eo*flat).reshape(no_all, -1)@w).sum(),
         'J': J.reshape(no_all, n, n), 'c': c, 're': re, 'im': im}
    r['E'] = r['dfa']-r['U']-r['X']
    if deriv > 0: r['vt'], r['vo'] = RY*vt[0], RY*vo[0][:, 0].reshape(no_all, -1)
    if deriv > 1: r['ft'], r['fo'] = RY*ft[0], RY*fo[0][:, 0].reshape(no_all, -1)
    return r

def kappa(x, y):
    K = np.zeros((2, n, n), complex)
    for (s, p, i), a, b in zip(par, x, y):
        K[s, p, i] = a+1j*b; K[s, i, p] = -a+1j*b
    return K
rotate = lambda C, K: [C[s]@expm(K[s]) for s in (0, 1)]
zero = np.zeros(N)

def matrices(C):
    r = evaluate(C, 2); m = {k: [] for k in ('F', 'VJ', 'VX', 'V', 'K', 'lam')}; B, G = [], []
    for s in (0, 1):
        c, o = C[s], 5*s; mo = ao@c
        mat = lambda f: mo.T@(mo*(w*f)[:, None])
        F = c.T@(h+r['J'].sum(0))@c+mat(r['vt'][:, s])
        VJ = np.array([c.T@r['J'][o+i]@c for i in range(nocc[s])])
        VX = np.array([mat(r['vo'][o+i]) for i in range(nocc[s])])
        K = []
        for i in range(nocc[s]):
            pair = np.einsum('m,np->pmn', c[:, i], c).reshape(n, -1)
            K.append(pair@eri@pair.T+mat(r['fo'][o+i]*mo[:, i]**2))
        lam = np.array([(F-VJ[i]-VX[i])[:, i] for i in range(nocc[s])]).T
        for k, v in zip(m, (F, VJ, VX, VJ+VX, np.array(K), lam)): m[k].append(v)
        B.append(np.array([np.outer(c[:, par[I][1]], c[:, par[I][2]]).ravel() for I in iov[s]]))
        G.append(np.array([mo[:, par[I][1]]*mo[:, par[I][2]] for I in iov[s]]))
    Kt = np.zeros((N, N))
    for s in (0, 1):
        for t in (0, 1):
            Kt[np.ix_(iov[s], iov[t])] = B[s]@eri@B[t].T+(G[s]*(w*r['ft'][:, s+t]))@G[t].T
    m['Kt'], m['r'] = Kt, r
    m['g'] = np.array([2*(m['lam'][s][p, i]-(m['lam'][s][i, p] if p < nocc[s] else 0)) for s, p, i in par])
    return m

def blocks(m, imag, Vs=None, kernel=True, stationary=True):
    sg = 1 if imag else -1; kf = 0.0 if (imag or not kernel) else 2.0
    Vs = m['V'] if Vs is None else Vs
    A = 2*kf*m['Kt']
    for I, (s, p, i) in enumerate(par):
        for Jx, (t, q, j) in enumerate(par):
            if s != t: continue
            no, V, K, F, lam = nocc[s], Vs[s], m['K'][s], m['F'][s], m['lam'][s]
            if p >= no and q >= no:
                A[I, Jx] += 2*((i == j)*(F[p, q]-V[i][p, q]-kf*K[i][p, q])-(p == q)*0.5*(lam[i, j]+lam[j, i]))
            elif p >= no:
                v = sum(2*wt*((V[r][p, r] if stationary else F[p, r])-V[i][p, r]-kf*K[i][p, r])
                        for r, c, wt in ((q, j, 1), (j, q, sg)) if c == i)
                A[I, Jx] = A[Jx, I] = v
            elif q < no:
                for r, c, a in ((p, i, 1), (i, p, sg)):
                    for r2, c2, b in ((q, j, 1), (j, q, sg)):
                        A[I, Jx] += 2*a*b*(-(c == c2)*(V[c][r, r2]+kf*K[c][r, r2])
                                           + (r == r2)*0.5*(V[c][c, c2]+V[c2][c, c2]))
    return A

C = [np.array(mf.mo_coeff[0]), np.array(mf.mo_coeff[1])]
assert abs(evaluate(C, 0)['dfa']-RY*mf.e_tot) < 1e-7
M = np.einsum('m,kmn,np->kp', C[0][:, 1], mol.intor('int1e_r'), C[0][:, 2:5])
sp = np.hstack([C[0][:, 1:2], C[0][:, 2:5]@(M/np.linalg.norm(M, axis=1)[:, None]).T])
C[0][:, 1:5] = 0.5*sp@np.array([[1, 1, 1, 1], [1, 1, -1, -1], [1, -1, 1, -1], [1, -1, -1, 1.]])
m = matrices(C); E_start = m['r']['E']
for name, idx in (('oo', ioo), ('ov', iov[0]+iov[1])):
    u = zero.copy(); u[idx] = m['g'][idx]/np.linalg.norm(m['g'][idx])+0.1*rng.normal(size=len(idx))
    fd = (evaluate(rotate(C, kappa(1e-4*u, zero)), 0)['E']-evaluate(rotate(C, kappa(-1e-4*u, zero)), 0)['E'])/2e-4
    assert abs(fd-m['g']@u) < 1e-5
    print('gradient %s at start, formula/FD: %.6f %.6f Ry' % (name, m['g']@u, fd))
for it in range(30):
    if abs(m['g']).max() < 1e-6: break
    e, v = eigh(blocks(m, False, stationary=False))
    st = -v@(v.T@m['g']/np.maximum(abs(e), 0.05))
    st *= min(1.0, 0.2/np.linalg.norm(st))
    C = [c.real for c in rotate(C, kappa(st, zero))]; m = matrices(C)
assert abs(m['g']).max() < 1e-6
r0 = m['r']; E0 = r0['E']
AX, AY = blocks(m, False), blocks(m, True)
en = lambda K: evaluate(rotate(C, K), 0)
print('N atom: %d basis functions, %d grid points, %d+%d rotations (oo+ov)' % (n, len(w), len(ioo), N-len(ioo)))
print('E(LSDA SCF) = %.5f Ry; E(PZ, sp3 start) = %.5f Ry' % (RY*mf.e_tot, E_start))
print('E(PZ real) = %.5f Ry after %d Newton steps, max gradient %.1e Ry' % (E0, it, abs(m['g']).max()))
print('  parts: E_DFA %.5f, sum U %.5f, sum Exc %.5f Ry' % (r0['dfa'], r0['U'], r0['X']))
print('eig lambda up (Ry): '+fmt(eigh(m['lam'][0][:5], eigvals_only=True)))
print('eig lambda dn (Ry): '+fmt(eigh(m['lam'][1][:2], eigvals_only=True)))

def mixed(Ka, Kb, d=1e-4):
    return sum(a*b*en(d*(a*Ka+b*Kb))['E'] for a in (1, -1) for b in (1, -1))/(4*d*d)
def unit(idx):
    u = zero.copy(); u[idx] = rng.normal(size=len(idx)); return u/np.linalg.norm(u)
# tolerance: non-analytic remainder near nodes and in the core-orbital tail limits FD accuracy
print('block u.A.v (Ry): real formula, FD | imaginary formula, FD')
for name, a, b in (('oo,oo', ioo, ioo), ('oo,ov-up', ioo, iov[0]), ('ov-up,ov-up', iov[0], iov[0]),
                   ('ov-dn,ov-dn', iov[1], iov[1]), ('ov-up,ov-dn', iov[0], iov[1])):
    u = unit(a); v = zero.copy(); v[b] = (AX@u)[b]
    v = v/np.linalg.norm(v)+0.5*unit(b); v /= np.linalg.norm(v)
    vals = (u@AX@v, mixed(kappa(u, zero), kappa(v, zero)), u@AY@v, mixed(kappa(zero, u), kappa(zero, v)))
    assert abs(vals[0]-vals[1]) < 1e-3+1e-4*abs(vals[0]) and abs(vals[2]-vals[3]) < 1e-3+1e-4*abs(vals[2])
    print('  %-12s %.4f %.4f | %.4f %.4f' % ((name,)+vals))
u = unit(list(range(N)))
xy = mixed(kappa(u, zero), kappa(zero, u))
Kp = np.zeros((2, n, n), complex); Kp[0][np.arange(5), np.arange(5)] = 1j*rng.normal(size=5)
phase = mixed(Kp, kappa(zero, u))
assert abs(xy) < 1e-3 and abs(phase) < 1e-3
print('FD X-Y coupling %.1e Ry; FD phase-Y coupling %.1e Ry' % (xy, phase))

L = mol.intor('int1e_cg_irxp', comp=3)
gen = np.array([[(C[s].T@L[k]@C[s])[p, i] for s, p, i in par] for k in range(3)])
g0 = gen[2]/np.linalg.norm(gen[2])
q_full, q_bare = g0@AX@g0, g0@blocks(m, False, kernel=False)@g0
assert abs(q_full) < 0.05 and abs(q_full) < 0.25*abs(q_bare)   # angular grid breaks isotropy
Z = null_space(gen); eX = eigh(Z.T@AX@Z, eigvals_only=True)
assert eX[0] > 0
print('rigid rotation curvature: %.4f Ry (without kernels %.4f Ry)' % (q_full, q_bare))
print('real Hessian, rotations removed, lowest (Ry): '+fmt(eX[:5]))

eY, vY = eigh(AY); iv = iov[0]+iov[1]
Aoo, Aov, Avv = AY[np.ix_(ioo, ioo)], AY[np.ix_(ioo, iv)], AY[np.ix_(iv, iv)]
eoo, voo = eigh(Aoo); evv = eigh(Avv, eigvals_only=True)
eS = eigh(Aoo-Aov@np.linalg.solve(Avv, Aov.T), eigvals_only=True)
assert eY[0] < -0.01 and eY[0] <= eoo[0]+1e-12 and evv[0] > 0 and (eS < 0).sum() == (eY < 0).sum()
print('imaginary Hessian lowest (Ry): '+fmt(eY[:8]))
print('imaginary oo block lowest (Ry): '+fmt(eoo[:8]))
print('imaginary ov block lowest %.4f Ry; negative modes: %d' % (evv[0], (eY < 0).sum()))
print('oo weight of lowest mode: %.4f; lowest eigenvalue %.3f eV' % (np.sum(vY[ioo, 0]**2), eY[0]*EV))
t = 3e-4
fd = 2*(en(kappa(zero, t*vY[:, 0]))['E']-E0)/t**2
assert abs(fd-eY[0]) < 1e-3
print('FD curvature along lowest mode: %.4f Ry' % fd)
y = zero.copy(); y[ioo] = voo[:, 0]; ry = en(kappa(zero, t*y))
cH, cX = y@blocks(m, True, m['VJ'])@y, y@blocks(m, True, m['VX'])@y
fH, fX = -2*(ry['U']-r0['U'])/t**2, -2*(ry['X']-r0['X'])/t**2
assert abs(cH-fH) < 1e-3 and abs(cX-fX) < 1e-3 and cH > 0 > cX
print('lowest oo mode: Hartree %.4f (FD %.4f), xc %.4f (FD %.4f) Ry' % (cH, fH, cX, fX))
dn = r0['re'][:, 2]**2-r0['re'][:, 1]**2
Dd = (np.outer(C[0][:, 2], C[0][:, 2])-np.outer(C[0][:, 1], C[0][:, 1])).ravel()
pH, pX = 2*Dd@eri@Dd, 2*w@((r0['vo'][2]-r0['vo'][1])*dn)
yp = zero.copy(); yp[par.index((0, 2, 1))] = 1
fd = 2*(en(kappa(zero, t*yp))['E']-E0)/t**2
assert abs(pH+pX-fd) < 1e-3
print('hybrid pair: Hartree %.4f + xc %.4f = %.4f Ry (FD %.4f)' % (pH, pX, pH+pX, fd))

def pbe(c, matrix):
    v = ao4@c[:, :5]
    rho = np.array([abs(v[0])**2]+[2*(v[0].conj()*v[k]).real for k in (1, 2, 3)])
    flat = np.ascontiguousarray(rho.transpose(0, 2, 1).reshape(4, -1))
    e, vx = libxc.eval_xc('PBE', (flat, np.zeros_like(flat)), spin=1, deriv=1)[:2]
    if not matrix: return RY*((e*flat[0]).reshape(5, -1)@w).sum()
    vr, vs, mo, out = vx[0][:, 0].reshape(5, -1), vx[1][:, 0].reshape(5, -1), ao4@c, []
    for i in range(5):
        T = 0.5*mo[0]*(w*vr[i])[:, None]+sum(mo[k]*(2*w*vs[i]*rho[k][:, i])[:, None] for k in (1, 2, 3))
        out.append(RY*(mo[0].T@T+T.T@mo[0]))
    return np.array(out)
cP = y@blocks(m, True, [pbe(C[0], True), 0*m['V'][1]])@y
fP = -2*(pbe(rotate(C, kappa(zero, t*y))[0], False)-pbe(C[0], False))/t**2
assert abs(cP-fP) < 2e-3
print('PBE xc curvature, same orbitals and mode: %.4f (FD %.4f) Ry' % (cP, fP))

line = minimize_scalar(lambda a: en(kappa(zero, a*vY[:, 0]))['E'], bounds=(0, 1.2), method='bounded',
                       options={'xatol': 5e-3})
assert line.fun < E0-1e-4
print('line minimum: t = %.3f rad, E-E0 = %.5f Ry' % (line.x, line.fun-E0))
ex, vx = eigh(AX); sx, sy = np.sqrt(np.maximum(abs(ex), 0.3)), np.sqrt(np.maximum(abs(eY), 0.3))
def fun(z):
    K = kappa(vx@(z[:N]/sx), vY@(z[N:]/sy)); r = evaluate(rotate(C, K), 1)
    f = (np.repeat(r['vt'], nocc, axis=1)-r['vo'].T)*w[:, None]
    Hc = ao.T@(f*r['re'])+1j*(ao.T@(f*r['im']))+(h+r['J'].sum(0))@r['c']-np.einsum('imn,ni->mi', r['J'], r['c'])
    Zs = []
    for s in (0, 1):
        W = np.zeros((n, n), complex); W[:, :nocc[s]] = C[s].T@Hc[:, 5*s:5*s+nocc[s]]
        Zs.append(expm(np.block([[-K[s], W], [0*W, -K[s]]]))[:n, n:])
    gx = np.array([2*(Zs[s][p, i]-Zs[s][i, p]).real for s, p, i in par])
    gy = np.array([2*(Zs[s][p, i]+Zs[s][i, p]).imag for s, p, i in par])
    return r['E'], np.concatenate([vx.T@gx/sx, vY.T@gy/sy])
z0 = np.zeros(2*N); z0[N] = line.x*sy[0]
g = fun(z0)[1]; d = g/np.linalg.norm(g)
assert abs((fun(z0+1e-4*d)[0]-fun(z0-1e-4*d)[0])/2e-4-g@d) < 1e-5
res = minimize(fun, z0, jac=True, method='L-BFGS-B',
               options={'maxiter': 50, 'maxfun': 55, 'maxcor': 30, 'gtol': 2e-5, 'ftol': 1e-11})
assert res.fun < line.fun+1e-10
gmax = max(abs(vx@(res.jac[:N]*sx)).max(), abs(vY@(res.jac[N:]*sy)).max())
print('relaxed complex: E = %.4f Ry, max gradient %.1e Ry' % (res.fun, gmax))
print('E(complex)-E(real) = %.4f Ry = %.3f eV' % (res.fun-E0, (res.fun-E0)*EV))
print('PASS')
```

Printed output:

```
model 2p pair: zeta = 1.0 1/bohr, F2 = 0.35156 Ry
model Hartree curvature formula/FD: 0.33750 0.33750 Ry
model exchange curvature formula/FD: -0.78294 -0.78292 Ry
model total curvature: -0.44544 Ry; E(pi/4)-E(0) = -0.03831 Ry
model remainder exponent: 3.6664
gradient oo at start, formula/FD: 0.736612 0.736612 Ry
gradient ov at start, formula/FD: 0.392643 0.392643 Ry
N atom: 14 basis functions, 18880 grid points, 11+69 rotations (oo+ov)
E(LSDA SCF) = -108.22549 Ry; E(PZ, sp3 start) = -109.39240 Ry
E(PZ real) = -109.45156 Ry after 3 Newton steps, max gradient 1.7e-09 Ry
  parts: E_DFA -108.21824, sum U 12.39001, sum Exc -11.15668 Ry
eig lambda up (Ry): -31.3331 -2.1027 -1.1290 -1.1290 -1.1290
eig lambda dn (Ry): -31.2018 -1.5883
block u.A.v (Ry): real formula, FD | imaginary formula, FD
  oo,oo        1.2295 1.2295 | 0.7413 0.7413
  oo,ov-up     0.8270 0.8270 | 0.6660 0.6660
  ov-up,ov-up  23.8326 23.8326 | 23.6949 23.6949
  ov-dn,ov-dn  46.3062 46.3062 | 46.2024 46.2024
  ov-up,ov-dn  0.2835 0.2835 | 0.0000 0.0000
FD X-Y coupling 0.0e+00 Ry; FD phase-Y coupling 0.0e+00 Ry
rigid rotation curvature: 0.0007 Ry (without kernels -0.4929 Ry)
real Hessian, rotations removed, lowest (Ry): 0.5520 0.5520 0.5520 1.6162 1.6162
imaginary Hessian lowest (Ry): -0.5202 -0.5202 -0.2906 -0.2906 -0.2906 0.1643 1.6269 1.6269
imaginary oo block lowest (Ry): -0.5082 -0.5082 -0.2795 -0.2795 -0.2795 0.1778 3.2655 3.2655
imaginary ov block lowest 1.6269 Ry; negative modes: 5
oo weight of lowest mode: 0.9973; lowest eigenvalue -7.078 eV
FD curvature along lowest mode: -0.5202 Ry
lowest oo mode: Hartree 1.0803 (FD 1.0803), xc -1.5885 (FD -1.5885) Ry
hybrid pair: Hartree 1.5173 + xc -1.7959 = -0.2786 Ry (FD -0.2786)
PBE xc curvature, same orbitals and mode: -1.6366 (FD -1.6366) Ry
line minimum: t = 0.639 rad, E-E0 = -0.03303 Ry
relaxed complex: E = -109.4867 Ry, max gradient 1.2e-05 Ry
E(complex)-E(real) = -0.0351 Ry = -0.478 eV
PASS
```
